# A one-third-power bound on time-averaged coarsening of slope-selecting mounds, part 1

(Sections cited here and not found follow in the second part.)

## The inequality between energy and height

Let a growing film obey an isotropic continuum equation that selects one slope magnitude. In scaled units let $u$ be its height measured from the mean, $W$ its rms height and $E$ its energy per area, both defined below. Start the clock at a moment when $E\le 1/5$ and call the rms height at that moment $W_0$. With $c=1/40$, every later time $T\ge 2W_0^3/c$ satisfies

$$\frac1T\int_0^T E^2\,dt\;\ge\;\Big(\frac{c^4}{16}\Big)^{1/3}T^{-2/3}. \tag{1}$$

When the surface consists of facets separated by ridges and valleys, $E$ measures the length of these lines per area, each line weighted by a factor that is small when its two facets differ little in slope. If the angles between facets stay similar during growth, $1/E$ is a length that grows with the mounds. Inequality (1) says that this length, averaged as $(\text{mean of }E^2)^{-1/2}$, is at most $(4/c^2)^{1/3}T^{1/3}$. Mounds can coarsen more slowly than this, but in this averaged sense not faster. The constant does not depend on the size of the periodic cell.

The model is a conservation law for the height $h(\mathbf x,t)$ in the frame that rises with the mean height, so that the deposition flux drops out:

$$h_t=-\nabla\cdot\Big[\nu\Big(1-\frac{|\nabla h|^2}{m^2}\Big)\nabla h\Big]-K\,\Delta^2h . \tag{2}$$

The first bracket is a surface current. For slopes below $m$ it points along $\nabla h$, that is, uphill. Such a current arises when atoms on a terrace are hindered from stepping down at its descending edge and attach to the ascending step instead. The same hindrance keeps atoms on the top terrace of a mound and favours nucleation of the next layer there. The current vanishes at slope $m$ and reverses beyond it, so $m$ is the selected slope. The term with $K$ smooths the surface at short distances. The coefficients $\nu$ and $K$ are constants, and the current depends on direction through $\nabla h$ alone. Noise and crystal anisotropy are left out, and equation (2) is unchanged under $h\to-h$, so hills and valleys are equivalent.

Measure lengths in $\xi$, times in $\tau$ and heights in $m\xi$, with $h=m\xi u$. The left side of (2) becomes $(m\xi/\tau)u_t$, the first term on the right acquires the factor $\nu m/\xi$, and the second acquires $Km/\xi^3$. After division by $m\xi/\tau$ the two coefficients are $\nu\tau/\xi^2$ and $K\tau/\xi^4$. Both equal one if

$$\xi=\sqrt{K/\nu},\qquad \tau=K/\nu^2 ,$$

and the equation is

$$u_t=-\nabla\cdot\big[(1-|\nabla u|^2)\nabla u\big]-\Delta^2u . \tag{3}$$

Angle brackets denote the mean over the periodic cell. Because (3) is a divergence, $\langle u\rangle$ is conserved and is set to zero. The solution is assumed smooth. Define

$$W=\langle u^2\rangle^{1/2},\qquad E=\Big\langle \tfrac12(\Delta u)^2+\tfrac14\big(1-|\nabla u|^2\big)^2\Big\rangle . \tag{4}$$

This $E$ is a functional that the model decreases; it is not a thermodynamic surface energy.

The rest of this half proves a statement about surfaces in which time plays no part: every smooth periodic surface with $E\le1/5$ has

$$E\,W\ge c=\tfrac1{40}. \tag{5}$$

A surface with few ridges must therefore be high. Some condition on $E$ is needed, since a nearly flat surface has $E$ close to $1/4$ and $W$ close to zero.

Write $s=|\nabla u|^2$. Both terms of $E$ are non-negative, so $\langle(\Delta u)^2\rangle\le2E$ and $\langle(1-s)^2\rangle\le4E$. The Cauchy-Schwarz inequality turns the second into

$$\langle|1-s|\rangle\le2\sqrt E . \tag{6}$$

For moderate $E$ a short argument suffices. Integration by parts, again with Cauchy-Schwarz, gives

$$1-2\sqrt E\le\langle s\rangle=-\langle u\,\Delta u\rangle\le W\sqrt{2E}.$$

Multiplication by $E/\sqrt{2E}=\sqrt{E/2}$ yields

$$EW\ge\sqrt{E/2}\,\big(1-2\sqrt E\big). \tag{7}$$

As a function of $\sqrt E$ the right side is a downward parabola, so on an interval its minimum lies at an end. At $E=1/400$ it is $0.0318$ and at $E=1/5$ it is $0.0334$. Both exceed $1/40$, which proves (5) between these two energies. As $E$ tends to zero, however, the right side of (7) falls like $\sqrt{E/2}$ and drops below any fixed constant, so a stronger argument is required.

Combine the two slope components into $z=u_x+iu_y$, so that $s=z\bar z$, and use

$$\partial=\tfrac12(\partial_x-i\partial_y),\qquad \bar\partial=\tfrac12(\partial_x+i\partial_y).$$

Then $\bar z=2\partial u$ and $z=2\bar\partial u$. Since $4\partial\bar\partial=\Delta$, the derivatives of the slope are

$$\partial z=\bar\partial\bar z=\tfrac12\Delta u\equiv l,\qquad \partial\bar z\equiv q,\qquad \bar\partial z=\bar q . \tag{8}$$

The number $l$ is real; the equality of $\partial z$ and $\bar\partial\bar z$ expresses the fact that the slope field is a gradient.

Consider two functions of the slope, $A=a(s)\bar z$ and $C=b(s)\bar z^3$. From (8), $\partial s=\bar z l+zq$ and $\bar\partial s=\bar z\bar q+zl$. The product rule gives

$$\partial A=(a+sa')\,q+a'\bar z^2l,\qquad \bar\partial C=(3b+sb')\,\bar z^2l+b'\bar z^4\bar q ,$$

and therefore

$$g\equiv\partial A+\bar\partial C=(a+sa')q+(a'+3b+sb')\bar z^2l+b'\bar z^4\bar q . \tag{9}$$

The functions $a$ and $b$ are chosen so that $g$ vanishes at the selected slope $s=1$ and $A$, $C$ stay bounded at large slopes:

$$a=1-\frac s2,\quad b=\frac16\quad(s\le1);\qquad a=\frac1{2s},\quad b=\frac1{2s^2}-\frac1{3s^3}\quad(s\ge1). \tag{10}$$

At $s=1$ both forms give $a=\frac12$, $a'=-\frac12$, $b=\frac16$, $b'=0$, so the functions are continuously differentiable and (9) holds everywhere. For $s\le1$ one has $a+sa'=1-s$, $a'+3b=0$ and $b'=0$. For $s\ge1$ the product $sa$ is constant, so $a+sa'=0$; further $b'=-(s-1)/s^4$, and

$$a'+3b+sb'=-\frac1{2s^2}+\frac3{2s^2}-\frac1{s^3}-\frac1{s^2}+\frac1{s^3}=0 .$$

Hence

$$g=(1-s)\,q\quad(s\le1),\qquad g=-\frac{s-1}{s^4}\,\bar z^4\bar q\quad(s\ge1). \tag{11}$$

Since $|\bar z^4|=s^2$, in both cases $|g|\le|1-s||q|$.

The mean of $|g|$ is controlled by the energy. Expand periodic functions as $f=\sum_k\hat f(k)e^{i\mathbf k\cdot\mathbf x}$, with the complex number $k=k_1+ik_2$ standing for the wave vector. Parseval's relation is $\langle|f|^2\rangle=\sum_k|\hat f|^2$. The operators $\partial$ and $\bar\partial$ multiply $\hat f$ by $i\bar k/2$ and $ik/2$. From $q=2\partial^2u$ follows $|\hat q|^2=\frac14|k|^4|\hat u|^2$, so $\langle|q|^2\rangle=\frac14\langle(\Delta u)^2\rangle$ and

$$E=\big\langle2|q|^2+\tfrac14(1-s)^2\big\rangle\ge\sqrt2\,\big\langle|q||1-s|\big\rangle\ge\sqrt2\,\langle|g|\rangle . \tag{12}$$

The first inequality is $(\sqrt2|q|-\frac12|1-s|)^2\ge0$.

The use of $A$ and $C$ rests on a difference in size. At unit slope $|A|^2-|C|^2=\frac14-\frac1{36}=\frac29$. At other slopes it is at least

$$|A|^2-|C|^2\ge\tfrac29-\tfrac13|1-s| . \tag{13}$$

For $s\le1$ the left side is $s(1-\frac s2)^2-\frac{s^3}{36}=s-s^2+\frac29s^3$, and

$$\tfrac29-\big(s-s^2+\tfrac29s^3\big)=\tfrac19(1-s)(2-7s+2s^2)\le\tfrac29(1-s),$$

because $2s^2\le7s$. For $s\ge1$ put $\sigma=1/s$. Then $|A|^2=\sigma/4$ and $|C|^2=\sigma(3-2\sigma)^2/36$, whose difference is $\sigma^2(3-\sigma)/9$. Since $1-\sigma=\sigma(s-1)$,

$$\tfrac29-\tfrac19\sigma^2(3-\sigma)=\tfrac19(1-\sigma)(2+2\sigma-\sigma^2)=\tfrac19(s-1)\,\sigma(2+2\sigma-\sigma^2).$$

The factor $\sigma(2+2\sigma-\sigma^2)$ has derivative $2+4\sigma-3\sigma^2>0$ on $0\le\sigma\le1$, so it is at most 3, which proves (13). Averaging (13) with (6) gives

$$\langle|A|^2-|C|^2\rangle\ge\tfrac29-\tfrac23\sqrt E . \tag{14}$$

In Fourier space the definition of $g$ reads

$$\bar k\hat A+k\hat C=-2i\hat g . \tag{15}$$

If $g$ were zero, $|\hat A|$ and $|\hat C|$ would be equal for every $k\ne0$. At unit slope $A=\bar z/2$, whose mean vanishes on a periodic surface, so $\langle|A|^2-|C|^2\rangle$ could not be positive, against (14). A periodic surface of unit slope must therefore have ridges. To turn this into a bound, split the Parseval sum for (14) with the weights $\kappa^2/(|k|^2+\kappa^2)$ and $|k|^2/(|k|^2+\kappa^2)$, which add to one; $\kappa>0$ is chosen later.

The low part, with the first weight, grows if $-|\hat C|^2$ is dropped. Write $A=\bar z/2+D$. By (10), $D=\bar z(1-s)/2$ for $s\le1$ and $D=\bar z(1-s)/(2s)$ for $s\ge1$, so $|D|\le\frac12|1-s|$ and $\langle|D|^2\rangle\le E$. The Fourier coefficient of $\bar z/2$ is $i\bar k\hat u/2$, and its weighted square sum is at most $\frac14\kappa^2W^2$ because $|k|^2/(|k|^2+\kappa^2)\le1$. The triangle inequality for the weighted sum gives

$$\text{low part}\le\Big(\frac{\kappa W}2+\sqrt E\Big)^2 . \tag{16}$$

For the high part put $X=\bar k\hat A$ and $Y=k\hat C$. Then $|k|^2(|\hat A|^2-|\hat C|^2)=|X|^2-|Y|^2=\mathrm{Re}\,(X+Y)(\bar X-\bar Y)$, since the cross terms $Y\bar X-X\bar Y$ are imaginary. With (15),

$$\text{high part}=\mathrm{Re}\,\langle-2ig\,\bar\varphi\rangle\le2\langle|g|\rangle\max|\varphi|,\qquad \hat\varphi=\frac{\bar k\hat A-k\hat C}{|k|^2+\kappa^2}. \tag{17}$$

Division by $|k|^2+\kappa^2$ is convolution with the screened kernel $G(r)=K_0(\kappa r)/2\pi$, where $K_0$ and $K_1=-K_0'$ are modified Bessel functions. Thus $\varphi=-2i(\partial G*A-\bar\partial G*C)$, and $|2\partial G|=|2\bar\partial G|=|\nabla G|$. The integral of $|\nabla G|$ over the plane is

$$\int_0^\infty\frac{\kappa K_1(\kappa r)}{2\pi}2\pi r\,dr=\frac1\kappa\int_0^\infty\rho K_1(\rho)\,d\rho=\frac1\kappa\int_0^\infty K_0(\rho)\,d\rho=\frac{\pi}{2\kappa}.$$

The middle step is an integration by parts. The last uses $K_0(\rho)=\int_0^\infty e^{-\rho\cosh t}dt$ and $\int_0^\infty dt/\cosh t=\pi/2$.

The largest values of $|A|$ and $|C|$ follow from (10) with $r=\sqrt s$. For $r\le1$, $|A|=r-r^3/2$ peaks at $r^2=2/3$ with value $(2/3)^{3/2}=0.544$; for $r\ge1$, $|A|=1/(2r)\le\frac12$. For $r\le1$, $|C|=r^3/6\le\frac16$; for $r\ge1$, with $t=1/r$, $|C|=(3t-2t^3)/6$ peaks at $t^2=\frac12$ with value $\sqrt2/6=0.236$. Their sum is $M=0.780$, so $|\varphi|\le\pi M/(2\kappa)$. Together with $\langle|g|\rangle\le E/\sqrt2$ from (12), the high part is at most $\pi ME/(\sqrt2\,\kappa)$.

Set $\kappa=2x/W$ with a number $x>0$. The two parts must add up to at least (14):

$$\tfrac29-\tfrac23\sqrt E\le(x+\sqrt E)^2+\frac{\pi M}{2\sqrt2\,x}\,EW ,$$

or

$$EW\ge\frac{2\sqrt2}{\pi M}\,x\Big[\tfrac29-\tfrac23\sqrt E-(x+\sqrt E)^2\Big]. \tag{18}$$

Take $x=\frac14$. The right side decreases with $E$. At $E=1/400$ the bracket is $0.2222-0.0333-0.0900=0.0989$ and the prefactor $2\sqrt2/(\pi M)$ is $1.154$, so the bound is $1.154\times0.25\times0.0989=0.0285>1/40$. This covers $E\le1/400$, inequality (7) covers the rest up to $1/5$, and (5) is proved.

Every smooth periodic surface with $E\le1/5$ has now been shown to satisfy $EW\ge1/40$, a statement in which time plays no part. It remains to combine this with the equation of motion to obtain the time-averaged bound (1), and to examine its limits and an example.
